# Critical radius of oxide precipitates in silicon under interstitial accumulation

## Why oxygen supersaturation alone misjudges nucleation

Suppose that the critical radius of an oxide precipitate in silicon is computed from the oxygen supersaturation and the interface energy alone. Well above saturation, the result then hardly changes until a noticeable part of the oxygen has been consumed. In the example below, this reasoning says that a precipitate of radius 0.6 nm grows. Yet if the concentration of silicon interstitials has risen to five times its equilibrium value, the same precipitate dissolves. The oxide needs more room than the silicon it consumes, it obtains this room by emitting interstitials, and the emitted interstitials make further emission more costly.

Consider a spherical $\mathrm{SiO_2}$ precipitate of $m$ formula units. Let $\Omega_{\rm ox}$ be the unstressed oxide volume per unit and $\Omega_{\rm Si}$ the volume per atom in the crystal. Concentrations are dilute and are measured by

$$
S_O=\frac{C_O}{C_O^{\rm eq}},\qquad S_I=\frac{C_I}{C_I^{\rm eq}}, \tag{1}
$$

where $C_O^{\rm eq}$ is the oxygen concentration in equilibrium with flat, stress-free oxide at $S_I=1$.

## Site balance and misfit

One formula unit consumes one silicon atom of the crystal and takes over its site. Let the precipitate acquire $\beta$ further sites per unit. A site is acquired when a silicon atom leaves it and becomes a distant interstitial, or when a vacancy arrives. The cavity available per unit is then $(1+\beta)\Omega_{\rm Si}$, and the oxide fits without strain when $\beta$ equals

$$
\beta_0=\frac{\Omega_{\rm ox}}{\Omega_{\rm Si}}-1 . \tag{2}
$$

For small misfit, the linear misfit $\delta$ is one third of the relative volume misfit:

$$
\delta=\frac{\Omega_{\rm ox}-(1+\beta)\Omega_{\rm Si}}{3\Omega_{\rm ox}}
=\frac{\Omega_{\rm Si}}{3\Omega_{\rm ox}}(\beta_0-\beta). \tag{3}
$$

A positive $\delta$ means that the oxide is too large for its cavity.

## Strain energy

Take both materials as linear, isotropic and coherent, with no plastic relaxation. The matrix has shear modulus $\mu$ and the oxide has bulk modulus $K$. The radial displacement in elastic equilibrium is a sum of terms proportional to $r$ and $r^{-2}$. In a large matrix the first must vanish, so for a precipitate of radius $a$

$$
u(r)=\varepsilon\frac{a^3}{r^2},\qquad
e_{rr}=-2\varepsilon\frac{a^3}{r^3},\qquad
e_{\theta\theta}=e_{\phi\phi}=\varepsilon\frac{a^3}{r^3}. \tag{4}
$$

The trace of this strain is zero, so the radial stress at the interface is $2\mu e_{rr}=-4\mu\varepsilon$. Inside, the total strain is uniform and equals $\varepsilon$ by continuity of displacement. The elastic part is $\varepsilon-\delta$, with stress $3K(\varepsilon-\delta)$. Continuity of radial stress gives

$$
3K(\varepsilon-\delta)=-4\mu\varepsilon
\quad\Rightarrow\quad
\varepsilon=\frac{\delta}{1+4\mu/3K},\qquad
\delta-\varepsilon=\frac{4\mu}{3K}\varepsilon . \tag{5}
$$

The matrix energy density is $\mu(e_{rr}^2+2e_{\theta\theta}^2)=6\mu\varepsilon^2a^6/r^6$. Its integral is

$$
4\pi\int_a^\infty 6\mu\varepsilon^2\frac{a^6}{r^4}\,dr
=8\pi\mu\varepsilon^2a^3=6\mu\varepsilon^2V,\qquad V=\frac{4\pi a^3}{3}. \tag{6}
$$

The oxide contributes $\tfrac12K[3(\delta-\varepsilon)]^2V=8\mu^2\varepsilon^2V/K$. The sum, with (5), is

$$
\frac{E_{\rm el}}{V}=6\mu\varepsilon^2\left(1+\frac{4\mu}{3K}\right)=6\tilde\mu\,\delta^2,\qquad
\tilde\mu=\frac{\mu}{1+4\mu/3K}. \tag{7}
$$

Multiplication by $\Omega_{\rm ox}$ and insertion of (3) give the strain energy per formula unit:

$$
e(\beta)=6\tilde\mu\,\Omega_{\rm ox}\frac{\Omega_{\rm Si}^2}{9\Omega_{\rm ox}^2}(\beta_0-\beta)^2
=\frac A2(\beta_0-\beta)^2,\qquad
A=\frac{4\tilde\mu\,\Omega_{\rm Si}^2}{3\Omega_{\rm ox}} . \tag{8}
$$

## Point-defect term and work of formation

Taking two oxygen atoms from the supersaturated solution gains

$$
D=2kT\ln S_O \tag{9}
$$

per formula unit. Placing one silicon atom in the interstitial population costs

$$
L=kT\ln S_I . \tag{10}
$$

At $S_I=1$ this cost is zero, because the interstitials are then in equilibrium with the crystal.

Vacancies need no separate variable if recombination is in equilibrium. An interstitial and a vacancy annihilate to perfect crystal, so their chemical potentials add to zero and

$$
C_IC_V=C_I^{\rm eq}C_V^{\rm eq}. \tag{11}
$$

Absorbing a vacancy changes the free energy by $-kT\ln(C_V/C_V^{\rm eq})=+kT\ln S_I=L$. Both ways of acquiring a site therefore cost $L$.

Let $\sigma$ be a constant interface energy, and define $r$ by the unstressed oxide volume, $m\Omega_{\rm ox}=4\pi r^3/3$. The work of formation is

$$
\Delta G=m\left[-D+\beta L+\frac A2(\beta_0-\beta)^2\right]+4\pi r^2\sigma . \tag{12}
$$

## The critical nucleus

At fixed $m$, let the precipitate exchange point defects until $\Delta G$ is smallest. The derivative of the bracket in (12) vanishes when $L-A(\beta_0-\beta)=0$, so

$$
\beta^*=\beta_0-\frac LA . \tag{13}
$$

The second derivative is $A>0$, which makes this a minimum. The precipitate retains a strain energy $L^2/2A$ per unit because emitting enough interstitials to remove all strain has become too costly. The combined cost of emission and strain is

$$
\beta^*L+\frac{L^2}{2A}=\beta_0L-\frac{L^2}{A}+\frac{L^2}{2A}
=\beta_0L-\frac{L^2}{2A}, \tag{14}
$$

and the net driving energy per unit is

$$
g=D-\beta_0L+\frac{L^2}{2A}. \tag{15}
$$

With $m=4\pi r^3/3\Omega_{\rm ox}$, (12) becomes

$$
\Delta G(r)=-\frac{4\pi r^3}{3\Omega_{\rm ox}}g+4\pi r^2\sigma . \tag{16}
$$

For $g>0$, setting $d\Delta G/dr=-4\pi r^2g/\Omega_{\rm ox}+8\pi r\sigma$ to zero gives

$$
r_c=\frac{2\sigma\Omega_{\rm ox}}{g}
=\frac{2\sigma\Omega_{\rm ox}}{D-\beta_0L+L^2/2A}. \tag{17}
$$

The second derivative at $r_c$ is $-8\pi\sigma$, so this is a maximum. Since $g/\Omega_{\rm ox}=2\sigma/r_c$, the barrier is

$$
\Delta G^*=4\pi r_c^2\left(\sigma-\frac{2\sigma}{3}\right)=\frac{4\pi}{3}\sigma r_c^2 . \tag{18}
$$

The critical nucleus is thus a saddle point: a maximum along growth and a minimum with respect to defect exchange.

## Why the radius rises, and when it does not

The sign of the effect does not depend on the quadratic form (8). For a smooth strain energy $e(\beta)$ with an interior minimum, define $h(L)=\min_\beta[\beta L+e(\beta)]$. Then

$$
\frac{dh}{dL}=\beta^*+\left[L+e'(\beta^*)\right]\frac{d\beta^*}{dL}=\beta^*, \tag{19}
$$

because the square bracket vanishes at the minimum. At fixed $D$, $g=D-h$ and $dg/dL=-\beta^*$, hence

$$
\frac{dr_c}{dL}=\frac{2\sigma\Omega_{\rm ox}}{g^2}\beta^*
=\frac{\beta^*r_c^2}{2\sigma\Omega_{\rm ox}} . \tag{20}
$$

The critical radius rises with $S_I$ if the relaxed precipitate acquires further sites on balance, $\beta^*>0$, that is, if it is a net emitter of interstitials or absorber of vacancies. For the barrier, (18) and (20) give

$$
\frac{d\Delta G^*}{dL}=\frac{8\pi\sigma r_c}{3}\,\frac{\beta^*r_c^2}{2\sigma\Omega_{\rm ox}}
=\beta^*\frac{4\pi r_c^3}{3\Omega_{\rm ox}}=\beta^*m_c , \tag{21}
$$

where $m_c$ is the number of units in the critical nucleus. The slope of the barrier counts the further sites acquired by that nucleus.

For small $L$, expansion of (17) to first order gives

$$
\frac{r_c(S_I)}{r_c(1)}\simeq1+\frac{\beta_0L}{D}
=1+\frac{\beta_0\ln S_I}{2\ln S_O}. \tag{22}
$$

If interstitials are undersaturated, as they are when vacancies are in excess, $L<0$ and the critical radius is smaller than at equilibrium.

For larger $L$, the quadratic model has two cases. By (13), net emission ends at $L=A\beta_0$, where $g$ has its smallest value, $D-A\beta_0^2/2$. The quantity $A\beta_0^2/2$ is the strain energy per unit of a precipitate that acquires no further sites.

**Weak driving, $D<A\beta_0^2/2$.** Here $g$ reaches zero while $\beta^*$ is still positive. Setting (15) to zero gives $L^2-2A\beta_0L+2AD=0$, whose smaller root is

$$
L_{\rm stop}=A\beta_0\left[1-\sqrt{1-\frac{2D}{A\beta_0^2}}\right]. \tag{23}
$$

The critical radius rises throughout $0\le L<L_{\rm stop}$ and diverges at the upper end.

**Strong driving, $D>A\beta_0^2/2$.** Here $g$ stays positive, and $r_c$ passes through a finite maximum at $L=A\beta_0$:

$$
r_{c,\max}=\frac{2\sigma\Omega_{\rm ox}}{D-A\beta_0^2/2}. \tag{24}
$$

Beyond it $\beta^*<0$. The precipitate then gives up sites on balance, by absorbing interstitials or emitting vacancies, and a further rise of $S_I$ lowers $r_c$. The statement that accumulation raises the critical radius therefore requires net emission.

## How precipitation produces the supersaturation

Let $p$ be the concentration of formula units already present in relaxed precipitates. Start from equilibrium defect concentrations and assume that no defects are lost to surfaces or dislocations. Each further site acquired either adds an interstitial or removes a vacancy, and recombination leaves $C_I-C_V$ unchanged. Therefore

$$
p\beta^*=(C_I-C_I^{\rm eq})-(C_V-C_V^{\rm eq})
=C_I^{\rm eq}(S_I-1)+C_V^{\rm eq}\left(1-\frac1{S_I}\right), \tag{25}
$$

where (11) was used for $C_V$. In this model the same $\beta^*$ applies to precipitates of every size, since (13) does not contain $m$. This relies on assigning the interface energy in (12) to the area of the unstressed oxide, which neglects the compression of small precipitates by their own interface. The effect is set by the interface stress. If this stress equals $\sigma$, the pressure $2\sigma/r$ lowers $\beta^*$ by about $(\Omega_{\rm ox}/\Omega_{\rm Si})\,2\sigma/(rK)$. For the parameters of the example below this is 0.11 at $m=10$ and 0.06 at $m=50$, and the barrier at $S_I=5$ falls from 66 to about 59 $kT$. An interface stress of the opposite sign raises $\beta^*$ instead. Division by $\beta^*$ gives $p$ as a function of $S_I$. In the emitting range the right side of (25) increases with $S_I$ while $\beta^*$ decreases, so $p$ increases with $S_I$. Conversely, $S_I$ rises as oxide forms, and by (20) so does $r_c$. The accompanying loss of oxygen lowers $D$ and acts in the same direction. Sinks remove interstitials and weaken the rise.

## A worked example

Take round model parameters for silica-like precipitates in silicon at 1200 K, where $kT=0.10341$ eV:

- $\Omega_{\rm Si}=0.020\ \mathrm{nm^3}$ and $\Omega_{\rm ox}=0.045\ \mathrm{nm^3}$, so $\beta_0=1.25$;
- $\mu=65$ GPa and $K=35$ GPa, so $\tilde\mu=18.70$ GPa;
- $\sigma=0.40\ \mathrm{J/m^2}=2.4966\ \mathrm{eV/nm^2}$;
- $S_O=10$ with $C_O=5\times10^{17}\ \mathrm{cm^{-3}}$;
- $C_I^{\rm eq}=1\times10^{12}\ \mathrm{cm^{-3}}$ and $C_V^{\rm eq}=5\times10^{11}\ \mathrm{cm^{-3}}$, assumed for illustration. At a fixed ratio of the two, the amount of oxide needed to reach a given $S_I$ is proportional to them.

Equation (8) gives $A=1.383$ eV, and (9) gives $D=2(0.10341)\ln10=0.4762$ eV. Since $A\beta_0^2/2=1.081$ eV exceeds $D$, this is the weakly driven case.

At $S_I=5$, $L=0.10341\ln5=0.1664$ eV. Then

$$
\beta^*=1.25-\frac{0.1664}{1.383}=1.130,\qquad
g=0.4762-1.25(0.1664)+0.0100=0.2782\ \mathrm{eV},
$$

$$
r_c=\frac{2(2.4966)(0.045)}{0.2782}\ \mathrm{nm}=0.808\ \mathrm{nm}.
$$

The same steps give the other rows:

| $S_I$ | $\beta^*$ | $g$ (eV) | $r_c$ (nm) | $m_c$ | $\Delta G^*/kT$ |
|---|---|---|---|---|---|
| 1 | 1.250 | 0.476 | 0.472 | 10 | 22.5 |
| 2 | 1.198 | 0.388 | 0.578 | 18 | 33.8 |
| 5 | 1.130 | 0.278 | 0.808 | 49 | 66.0 |
| 10 | 1.078 | 0.199 | 1.129 | 134 | 128.8 |

A fivefold interstitial concentration raises the critical radius by 71 % relative to its value at $S_I=1$. The first-order form (22) gives only 44 % here, because $\beta_0L/D=0.44$ is not small. Because the barrier varies as $r_c^2$, it nearly triples. Even at $S_I=2$ it is higher by $11.3\,kT$, which lowers the factor $\exp(-\Delta G^*/kT)$ by roughly $10^5$. The strain energy retained at $S_I=5$ is 0.010 eV per unit, whereas the emission cost $\beta^*L$ is 0.188 eV. In this range most of the loss of driving energy is thus the cost of emission.

The oxide needed to produce $S_I=5$ without sinks follows from (25):

$$
p=\frac{1.0(5-1)+0.5(1-1/5)}{1.130}\times10^{12}\ \mathrm{cm^{-3}}
=3.9\times10^{12}\ \mathrm{cm^{-3}} .
$$

It contains a fraction $2p/C_O=1.6\times10^{-5}$ of the oxygen. That depletion alone would raise $r_c$ by about $7\times10^{-4}$ %, against 71 % from the interstitials. The contrast arises because the equilibrium interstitial concentration is so much smaller than the oxygen concentration: a tiny amount of oxide changes the former by a large factor.

Equation (23) gives $L_{\rm stop}=0.436$ eV, or $S_I\simeq68$. The larger root, $L=3.02$ eV with $\beta^*<0$, beyond which $g$ is formally positive again, lies far outside the range of the model. If strain could not take over any of the misfit, $A\to\infty$ in (15), nucleation would already stop at $L=D/\beta_0$. This corresponds to $S_I=S_O^{2/\beta_0}=10^{1.6}\simeq40$. Accepting some strain therefore extends the range of nucleation. Without sinks, (25) puts this end point at $p\simeq7\times10^{13}\ \mathrm{cm^{-3}}$, a fraction $3\times10^{-4}$ of the oxygen, and since $g=0$ there, growth ends as well. Real wafers precipitate a large part of their oxygen, so in them $S_I$ is limited by sinks or plastic relaxation, and (25) describes at most an early stage.

## Accuracy and limits

The linearized misfit (3) can be compared with the ratio of lengths

$$
\delta=\left[\frac{\Omega_{\rm ox}}{(1+\beta)\Omega_{\rm Si}}\right]^{1/3}-1 . \tag{26}
$$

The two agree to first order near $\beta_0$. To compare them for $\beta<\beta_0$, put $x=\Omega_{\rm ox}/[(1+\beta)\Omega_{\rm Si}]>1$. Equation (26) reads $x^{1/3}-1$ and (3) reads $(1-1/x)/3$. Both vanish at $x=1$, and their derivatives are $x^{-2/3}/3$ and $x^{-2}/3$, so (26) gives the larger misfit. With (26) in the energy (7) and numerical minimization over $\beta$, the critical radius at $S_I=10$ is 1.139 nm instead of 1.129 nm, and nucleation stops at $S_I\simeq61$ instead of 68. The size of this shift depends on a convention that linear elasticity leaves open: if the energy density is multiplied by the cavity volume $(1+\beta)\Omega_{\rm Si}$ instead of $\Omega_{\rm ox}$, (26) gives 1.132 nm and $S_I\simeq66$. The linear form serves well at moderate supersaturation and less well near the stopping point. At $L=A\beta_0=1.73$ eV the misfit (3) is 0.19, the pressure $4\mu\varepsilon$ in the oxide is about 14 GPa, and $S_I\simeq2\times10^7$ at 1200 K, so for these parameters the range $\beta^*\le0$ is formal and is not reached in practice. The location of the maximum in the strongly driven case and the threshold between weak and strong driving therefore belong to the quadratic model. With (26) in (7), the strain energy at $\beta=0$, which sets this threshold, is 3.04 eV per unit instead of 1.08 eV, and 1.35 eV if the cavity volume is used. The spread shows that linear elasticity does not fix this value.

A nucleus of ten formula units also strains the assumptions of a sharp interface, a constant $\sigma$ and a continuous $m$. The absolute radii and barriers should be read as results of the capillary model. Plastic relaxation would change $e(\beta)$, and slow defect exchange would prevent $\beta$ from reaching $\beta^*$. In the second case, if $\beta$ is frozen at a given value, (12) gives $g=D-\beta L-e(\beta)$. Its slope with respect to $L$ is $-\beta$, so for $\beta>0$ the critical radius still rises with $S_I$ as long as $g$ is positive.
